Incoherent Heat Flow Across a Superlattice: Resistances in Series

A superlattice repeats two layers, A and B, with thicknesses d_A and d_B and period L = d_A + d_B. Heat flows along the normal, the x direction, with flux q in W/m². The state is steady, there are no heat sources, and the temperature differences are small enough for every response to be linear.

Each layer has a thermal conductivity, k_A or k_B, and obeys Fourier's law, q = −k dT/dx. At an interface the temperature falls abruptly by qR, where R is the interface resistance in m²K/W. The interface met on passing from A to B has resistance R_AB; the one from B to the next A has R_BA. The two may differ, for example because the growth order makes one rougher.

Transport is called incoherent here when the phonon energies arriving at an interface are added without regard to the phases of the waves. Parts (a) to (d) take the layer and interface laws as given. Parts (e) to (g) examine what they require of the phonons.

**(a) Define the cross-plane conductivity k_perp by q = k_perp ΔT/L, where ΔT is the temperature drop over one full period. Find k_perp.**

Solution. In a steady state without sources, the energy in any slice is constant, so the heat entering the slice equals the heat leaving it:

dq/dx = 0.

An interface stores no energy in a steady state either. The same q therefore crosses all layers and interfaces.

In layer A, Fourier's law gives dT/dx = −q/k_A, which is constant. The temperature drop, counted positive along the heat flow, is

ΔT_A = q d_A/k_A.

Likewise ΔT_B = q d_B/k_B, and the interface drops are qR_AB and qR_BA. One period, from a point in A to the equivalent point in the next A, contains both layers once and two interfaces. Adding the drops,

ΔT = q (d_A/k_A + d_B/k_B + R_AB + R_BA) = qS,

where S is the resistance of one period per unit area. Inserting this into k_perp = qL/ΔT cancels q:

k_perp = (d_A + d_B)/(d_A/k_A + d_B/k_B + R_AB + R_BA).

This is the rule for resistors in series. It needs each resistance to be a property of its own layer or interface, unaffected by its neighbours. If k_A is itself changed by confinement in a thin layer, the bulk value may not be used for it.

**(b) Evaluate the result for a SrTiO₃/CaTiO₃ superlattice near 300 K with 20 nm layers. Take k_A = 11.0 W/m/K, k_B = 4.5 W/m/K and R_AB = R_BA = 1.00 m²K/GW. What are the temperature drops at q = 100 MW/m²?**

Solution. These are rough illustrative values. A convenient unit relation is 1 nm/(1 W/m/K) = 1 m²K/GW. The layer resistances are

d_A/k_A = 20/11.0 = 1.818 m²K/GW,
d_B/k_B = 20/4.5 = 4.444 m²K/GW.

With two interfaces,

S = 1.818 + 4.444 + 1.00 + 1.00 = 8.263 m²K/GW,

where the last digit comes from the unrounded terms. Hence

k_perp = 40/8.263 = 4.84 W/m/K.

The interfaces supply 2.00/8.263, or 24% of the resistance. Without them the conductivity would be 40/6.263 = 6.39 W/m/K.

At 100 MW/m², which is 10 kW/cm², a resistance of 1 m²K/GW gives a drop of 0.1 K. The drops are 0.182 K in A, 0.444 K in B and 0.100 K at each interface, in total 0.826 K per period. The less conducting layer takes more than half of the drop although the thicknesses are equal.

**(c) How does k_perp depend on the period at fixed composition? What changes in a film with a finite number N of periods?**

Solution. Let f = d_A/L be held fixed, together with k_A, k_B and the interface resistances. Dividing S by L gives

1/k_perp = f/k_A + (1 − f)/k_B + (R_AB + R_BA)/L.

The first two terms do not depend on L. Call their sum 1/k₀, where k₀ is the conductivity without interface resistance. Multiplying numerator and denominator by k₀L then gives

k_perp = k₀ L/(L + L*), with L* = k₀(R_AB + R_BA).

For L much larger than L*, k_perp approaches k₀. For L much smaller than L*, it approaches L/(R_AB + R_BA), proportional to the period. Its derivative,

dk_perp/dL = k₀ L*/(L + L*)²,

is positive, so the law contains no minimum as a function of period. A minimum, if found, requires physics outside these assumptions, such as coherent waves at short periods or layer properties that change with thickness.

For the oxide example, L* = 6.387 × 2.00 = 12.8 nm. With equal layers, the law gives 2.80 W/m/K at a period of 10 nm, 4.84 W/m/K at 40 nm and 6.19 W/m/K at 400 nm. The first value needs particular caution: in layers only 5 nm thick, long phonon free paths and coherent waves, both neglected here, may matter.

A film of N periods has 2N layers and 2N − 1 inner interfaces. If it begins with A and ends with B, one R_BA is missing. With its outer faces held at fixed temperatures,

k_film = NL/(NS − R_BA).

For N = 10 the resistance is 82.63 − 1.00 = 81.63 m²K/GW, and k_film = 400/81.63 = 4.90 W/m/K. This is about 1% above k_perp. The contacts to a substrate and to a metal cap would add their own resistances, which are not included here.

**(d) Does the same k_perp govern slow transients?**

Solution. Consider a temperature wave of wave number Q extending over many periods, so that QL is much less than 1. The flux then changes little across one period, and the steady relation of part (a) holds there to leading order in QL. For the temperature smoothed over a period,

q = −k_perp ∂T/∂x.

Let C_A and C_B be the heat capacities per volume. One period stores (C_A d_A + C_B d_B) per unit area and per kelvin, so the mean heat capacity is

C_m = (C_A d_A + C_B d_B)/L.

Energy conservation reads C_m ∂T/∂t = −∂q/∂x. Combining the two equations,

C_m ∂T/∂t = k_perp ∂²T/∂x².

Inserting T = T₀ + a cos(Qx) exp(−Γt) and using ∂²cos(Qx)/∂x² = −Q² cos(Qx) gives

Γ = k_perp Q²/C_m.

This can be tested without using the series formula for the period. The heat equation, with its layers and interface jumps, is solved for its slowest decaying mode at QL = 0.02. For the example, the decay rate multiplied by C_m/Q² gives 4.841 W/m/K, in agreement with part (b). Faster transients, for which the temperature pattern varies within a period, need the full layered equation.

**(e) Where does phase enter? Consider a wave crossing two interfaces with energy transmissions t₁ and t₂ and reflections r₁ = 1 − t₁ and r₂ = 1 − t₂, without absorption. Find the total transmission when energies are added, and compare it with the addition of amplitudes.**

Solution. Of the incident energy, t₁ enters the middle layer and t₁t₂ leaves at once through the second interface. The part that makes one extra round trip is multiplied by r₂r₁, and so on. Adding energies gives a geometric series:

T_inc = t₁t₂ [1 + r₁r₂ + (r₁r₂)² + …] = t₁t₂/(1 − r₁r₂).

Since 1 − r₁r₂ = 1 − (1 − t₁)(1 − t₂) = t₁ + t₂ − t₁t₂,

1/T_inc = 1/t₁ + 1/t₂ − 1.

Subtracting 1 from both sides,

(1 − T_inc)/T_inc = (1 − t₁)/t₁ + (1 − t₂)/t₂.

The quantity (1 − t)/t therefore adds in series. Part (f) shows how it is related to a thermal resistance.

Now add amplitudes. Let φ be the phase gained in one crossing of the layer. A round trip multiplies the amplitude by ρ exp(2iφ), where ρ is the product of the two amplitude reflection factors seen from inside. For real wave impedances ρ is real, with ρ² = r₁r₂. The amplitude series is again geometric, and its squared magnitude gives

T_coh = t₁t₂/|1 − ρ exp(2iφ)|².

This depends on φ. To average over φ, expand 1/(1 − ρ exp(2iφ)) as the sum of ρⁿ exp(2inφ) over n = 0, 1, 2, …. In the squared magnitude, products of different n oscillate and average to zero. Equal n give ρ²ⁿ, so

⟨T_coh⟩ = t₁t₂ (1 + ρ² + ρ⁴ + …) = t₁t₂/(1 − r₁r₂) = T_inc.

As an example, take a layer of impedance 2 between media of impedance 1, in relative units. Each interface transmits 4·1·2/(1 + 2)² = 0.8889, and ρ = (1/3)² = 1/9. The coherent transmission runs from 0.7901/(10/9)² = 0.64 to 0.7901/(8/9)² = 1.00. The energy sum is 0.80. Direct matching of the waves at both interfaces, averaged over phase, also gives 0.80.

This average was shown for a single layer. To repeat the energy argument through a whole stack, the phase must be lost in every layer, so that each new pair of interfaces may be treated in the same way. Averaging only the final transmission of the stack over the layer phases is not enough. If t₁ stands for a part of the stack whose transmission itself varies with phase, its average may not simply be inserted, because the formula for T_inc is not linear in t₁.

**(f) Build the simplest phonon model that yields both the layer law and the interface law. Express k and R by its parameters. How thick must the layers be for the series law to hold in this model?**

Solution. Let half of the phonons move right and half left, each with velocity component v/2 along x. Describe the two streams by temperatures θ₊ and θ₋, measured from a common reference. Each stream has heat capacity C/2, so its energy flux is (C/2)(v/2)θ = hθ, with h = Cv/4. The net flux and the local temperature are

q = h(θ₊ − θ₋), T = (θ₊ + θ₋)/2.

Scattering draws each stream toward T in a time τ. Define the free path ℓ = vτ. For the right-moving stream,

(v/2) dθ₊/dx = (T − θ₊)/τ = −(θ₊ − θ₋)/(2τ).

For the left-moving stream the velocity component is −v/2:

−(v/2) dθ₋/dx = (T − θ₋)/τ = +(θ₊ − θ₋)/(2τ).

Multiplying the first equation by 2/v and the second by −2/v gives the same slope for both:

dθ₊/dx = dθ₋/dx = −(θ₊ − θ₋)/ℓ = −q/(hℓ).

The difference θ₊ − θ₋ is thus constant, and T falls linearly with slope −q/(hℓ). This is Fourier's law with

k = hℓ = Cvℓ/4.

With all directions present, the factor 1/4 in the conductivity becomes 1/3.

At an A|B interface let a fraction t_AB of the energy arriving from A be transmitted, and a fraction t_BA of that arriving from B. The net flux is

q = h_A t_AB θ₊ᴬ − h_B t_BA θ₋ᴮ.

At equal temperatures q must vanish, which requires h_A t_AB = h_B t_BA. Hence

q = h_A t_AB (θ₊ᴬ − θ₋ᴮ).

The arriving streams do not have the local temperatures T_A and T_B. From the definitions of q and T,

θ₊ᴬ = T_A + q/(2h_A), θ₋ᴮ = T_B − q/(2h_B).

Substituting these and dividing by h_A t_AB,

q/(h_A t_AB) = T_A − T_B + q/(2h_A) + q/(2h_B).

Therefore

R_AB = (T_A − T_B)/q = 1/(h_A t_AB) − (1/h_A + 1/h_B)/2.

The subtraction makes R vanish at an imaginary interface inside one material, where t = 1. If h_A = h_B = h, then R = (1 − t)/(ht), which is the additive quantity of part (e) divided by h.

No step required ℓ to be small compared with the layer thickness. The temperature is linear right up to the interface, and R depends only on the two materials and the transmission. In this two-stream model the series law therefore holds at any thickness.

In the example C = 2.70 MJ/m³/K and v = 5000 m/s for both oxides, so h = 3.375 GW/m²/K. The chosen R of 1.00 m²K/GW corresponds to t = 1/(1 + hR) = 1/4.375 = 0.229. A numerical solution of the two-stream equations with this transmission returns 4.841 W/m/K, as it should.

**(g) Real phonons move in all directions and have many free paths. How far can the number in part (b) be trusted?**

Solution. First restore all directions, keeping one free path per material, the same k_A and k_B, and the same interface transmission with diffuse scattering. The kinetic equation then gives 4.82 W/m/K, which is 0.5% below the series value. The single free path used here, 3k/(Cv), is 2.4 nm in A and 1.0 nm in B.

The spread of free paths matters more. Let u be the phonon frequency divided by its maximum. In a Debye-type model with the classical heat capacity for every mode, which is only approximate for these oxides at 300 K, the share of heat capacity is 3u² du, and the free path is taken as ℓ = ℓ_D/u². Their product is 3ℓ_D du, so equal frequency intervals carry equal shares of the bulk heat flow. At an interface with the same transmission at every frequency, two bodies at different temperatures exchange heat in proportion to 3u² du instead. The flow must be redistributed among frequencies near each interface, and a thin layer may leave no room to restore the bulk distribution. The series law with fixed resistances does not describe this.

Solving the kinetic equation for this spectrum, with two streams per frequency and the same bulk conductivities and transmissions, gives 4.04 W/m/K. This is 17% below the series law. With layers ten times thicker the deficit is 8%. The relative error has fallen, but the extra resistance per period has grown, from 40/4.036 − 40/4.841 = 1.6 m²K/GW to 400/5.699 − 400/6.189 = 5.6 m²K/GW. In this model one corrected, thickness-independent R therefore cannot repair the law for both periods. The size of the effect belongs to the model, which takes ℓ ∝ 1/u² without a cut-off at low frequency and lets each phonon keep its frequency at an interface.

The same spectrum indicates how much heat could escape the incoherent picture. Integrating over all directions gives k = (Cv/3)(3ℓ_D) = Cvℓ_D, so ℓ_D = k/(Cv). (The two-stream solution above has the factor 1/4 and so uses ℓ_D = 4k/(3Cv); the estimate here uses the all-direction value.) Free paths exceed the period for u below √(ℓ_D/L). Since the bulk heat is spread evenly in u, this square root is also their share of it: 14% in A and 9% in B. A long free path makes coherence possible, but the interfaces must also preserve the phase.

Typical thermal wavelengths are much shorter than a layer. With Planck's constant h_P and Boltzmann's constant k_Boltz, a phonon of energy k_Boltz T has the wavelength h_P v/(k_Boltz T), which is 0.80 nm at 300 K. This is only about two lattice spacings (a ≈ 0.39 nm), where frequency is no longer proportional to wave number, so the value gives a scale and nothing more. Its phase across a 20 nm layer is 2π·20/0.80, about 25 full turns, so a wavelength change of roughly 4% shifts it by one turn. Phonons with long free paths have lower frequencies and longer wavelengths, so they make fewer turns. Where the wavelengths present spread the phase over several turns, the phase average is a good guide for a single layer. This does not by itself prove phase loss throughout a stack.

The conductivities and the interface resistance used here are rough inputs, and real samples differ. The heat capacity used includes optical phonons. If many of these carry little heat, the free paths above are too short. As a rough alternative, treat both oxides as ideal cubic perovskites, with five atoms in the primitive cell and hence fifteen branches, three of them acoustic. (Real CaTiO₃ is distorted and has a larger cell, so this is only a guide.) If only these three carried heat, with equal heat capacity per branch and unchanged k and v, ℓ_D would grow fivefold. The long-path shares would grow by √5, to about 32% and 20%. The 17% deficit is therefore an estimate within one model, not an upper limit.

Operating temperature has a comparable effect. If the layer conductivities vary as 1/T and R stays fixed, at 400 K the layer resistances rise by a factor of 4/3 and k_perp becomes 40/(8.350 + 2.00) = 3.9 W/m/K, 20% below its 300 K value. The series law is thus a first estimate for these oxide layers, and the four digits of the arithmetic do not measure its accuracy.

The origin of R matters too. Here R was fixed through the transmission. A value fitted to thick layers with the series law would already contain the extra resistance found above. In the model above, at a period of 400 nm the fit would give R = 1.00 + 5.6/2 = 3.8 m²K/GW. Used at a period of 40 nm, this R gives 40/(6.263 + 7.6) = 2.9 W/m/K, well below the 4.04 W/m/K of the kinetic equation. An interface resistance should therefore be taken from layers of similar thickness where possible. The numerical output lists the values used.

Computed values

```
EXAMPLE INPUTS (rough, SrTiO3 = A, CaTiO3 = B)
A: thickness 20.0 nm, conductivity 11.0 W/m/K
A: heat capacity 2.70 MJ/m3/K, speed 5000 m/s
A: grey mean free path 3k/(Cv) 2.44 nm
B: thickness 20.0 nm, conductivity 4.5 W/m/K
B: heat capacity 2.70 MJ/m3/K, speed 5000 m/s
B: grey mean free path 3k/(Cv) 1.00 nm
R_AB 1.00, R_BA 1.00 m2K/GW
heat flux 100 MW/m2 = 10 kW/cm2
SERIES LAW
period 40.0 nm
layer resistance A 1.818 m2K/GW
layer resistance B 4.444 m2K/GW
resistance of one period 8.263 m2K/GW
interface share of resistance 24.2 %
k_perp 4.841 W/m/K
k without interface resistance 6.387 W/m/K
k_perp from Bloch decay rate 4.841 W/m/K
drop in A 0.182 K, in B 0.444 K
drop at each interface 0.100 K
drop per period 0.826 K
film of 10 periods, inner interfaces only 4.900 W/m/K
PERIOD DEPENDENCE, equal layers, series law only
period 10 nm: 2.805 W/m/K
period 20 nm: 3.898 W/m/K
period 40 nm: 4.841 W/m/K
period 80 nm: 5.508 W/m/K
period 400 nm: 6.189 W/m/K
WAVE EXAMPLE, impedances 1, 2, 1
one interface transmission 0.8889
two interfaces, coherent min 0.6400, max 1.0000
phase average 0.8000, energy sum 0.8000
KINETIC CHECKS AND NEGLECTED EFFECTS
transmission A to B 0.2286, B to A 0.2286
two-stream k 4.841 W/m/K
all directions k 4.818 W/m/K, change -0.47 %
spread of free paths k 4.036 W/m/K, change -16.6 %
layers 10 times thicker: series 6.189 W/m/K
same with spread of free paths 5.699 W/m/K, change -7.9 %
bulk heat with free path > period: A 14.3 %, B 9.1 %
thermal wavelength hv/(kB T) at 300 K 0.80 nm
k_perp at 400 K, layers as 1/T 3.865 W/m/K, change -20.2 %
```
